# Damped and moment forms of the Lyddane-Sachs-Teller relation

## Statement and conventions

I want the ratio of the static to the high-frequency permittivity of an insulator whose polar modes are damped, relaxing or spread into a continuum. The system I have in mind is a model polar gate oxide, homogeneous and isotropic, with one infrared-active phonon and one relaxing dipole.

Fields vary as $e^{-i\omega t}$. The relative permittivity is $\epsilon(\omega)$, with static value $\epsilon_s=\epsilon(0)$ and limit $\epsilon_\infty>0$ at high frequency. I divide $D$ and the polarisation by the vacuum permittivity, so that $D=\epsilon E$. The two loss spectra are

$$F_T=\mathrm{Im}\,\epsilon,\qquad F_L=\mathrm{Im}(-1/\epsilon)=\frac{F_T}{|\epsilon|^2}.$$

The label $T$ refers to free motion at $E=0$, which is a pole of $\epsilon$. The label $L$ refers to free motion at $D=0$ with $E\neq0$, which is a zero of $\epsilon$.

**Form A.** If $\epsilon$ is rational, with poles $p_j$ and zeros $z_j$, then

$$\frac{\epsilon_s}{\epsilon_\infty}=\frac{\prod_j|z_j|}{\prod_j|p_j|}.$$

All roots count, with their multiplicity, so a damped oscillator contributes two poles. For a single Debye term the right side is $\tau_T/\tau_L$.

**Form B.** If $\int_0^\infty\omega F_T\,d\omega$ is finite, then

$$\frac{\epsilon_s}{\epsilon_\infty}=\frac{\langle\omega^2\rangle_L}{\langle\omega^2\rangle_T},\qquad
\langle\omega^2\rangle_a=\frac{\int_0^\infty\omega F_a\,d\omega}{\int_0^\infty F_a\,\omega^{-1}\,d\omega},\quad a=T,L.$$

I derive both forms twice: first from analyticity in the frequency plane, then from equations of motion and response functions in time.

## Route I: the frequency plane

### Premises

I take $\epsilon(\omega)$ to be analytic in the upper half-plane, continuous down to the real axis, and convergent to $\epsilon_\infty$ uniformly at infinity there. A real field gives a real response, so $\epsilon(-\omega^*)=\epsilon(\omega)^*$. The medium is passive and lossy: $F_T>0$ for $\omega>0$. Continuity at $\omega=0$ includes a finite $\epsilon_s$ and so excludes dc conduction.

### A representation for both responses

Let $f$ be analytic above the real axis, continuous onto it, uniformly vanishing at infinity, and subject to $f(-\omega^*)=f(\omega)^*$. For $\mathrm{Im}\,w>0$ I integrate $\omega f(\omega)/(\omega^2-w^2)$ around the upper half-plane. The enclosed pole is $\omega=w$, with residue $f(w)/2$. The large arc contributes nothing because $f\to0$. On the real axis $\mathrm{Re}f$ is even and $\mathrm{Im}f$ is odd, so the real part drops out between symmetric limits:

$$i\pi f(w)=2i\int_0^\infty\frac{x\,\mathrm{Im}f(x)}{x^2-w^2}\,dx .$$

Hence

$$f(w)=\frac{2}{\pi}\int_0^\infty\frac{x\,\mathrm{Im}f(x)}{x^2-w^2}\,dx. \tag{1}$$

The first use is $f_T=\epsilon-\epsilon_\infty$, for which $\mathrm{Im}f_T=F_T$.

Before I use (1) for $1/\epsilon$, I must exclude zeros of $\epsilon$ in the upper half-plane. The imaginary part of $1/(x^2-w^2)$ is $\mathrm{Im}(w^2)/|x^2-w^2|^2$, which has the sign of $\mathrm{Re}\,w$. So $\mathrm{Im}\,\epsilon(w)\neq0$ whenever $\mathrm{Re}\,w\neq0$. On the imaginary axis, $w=iy$, the integrand is positive and $\epsilon(iy)>\epsilon_\infty>0$. There is no zero above the real axis. There is none on it either: $F_T\ne0$ at real $\omega\neq0$, and continuity gives $\epsilon_s\geq\epsilon_\infty>0$.

Therefore $f_L=1/\epsilon_\infty-1/\epsilon$ also meets the conditions for (1), with $\mathrm{Im}f_L=F_L>0$ for $\omega>0$.

### Form A by factorisation

For rational $\epsilon$, the finite nonzero limit $\epsilon_\infty$ forces equal numbers $n$ of zeros and poles:

$$\epsilon(\omega)=\epsilon_\infty\prod_{j=1}^n\frac{\omega-z_j}{\omega-p_j}.$$

At $\omega=0$ this is

$$\frac{\epsilon_s}{\epsilon_\infty}=\frac{\prod_jz_j}{\prod_jp_j}.$$

All roots lie below the real axis. By the reality condition a root $z$ off the imaginary axis has the partner $-z^*$, and the pair contributes $-|z|^2=(-i)^2|z|^2$. A root on the imaginary axis contributes $-i|z|$. The full product of zeros is thus $(-i)^n\prod|z_j|$, and the product of poles is $(-i)^n\prod|p_j|$. The phases cancel, which gives Form A.

For the Debye response

$$\epsilon=\epsilon_\infty+\frac{\epsilon_s-\epsilon_\infty}{1-i\omega\tau_T}$$

the pole is $-i/\tau_T$. Setting $\epsilon=0$ gives the zero $-i/\tau_L$ with $\tau_L=\tau_T\,\epsilon_\infty/\epsilon_s$, as Form A requires.

### Form B from the two ends of the imaginary axis

With $w=iy$, equation (1) reads

$$f_a(iy)=\frac2\pi\int_0^\infty\frac{x\,F_a(x)}{x^2+y^2}\,dx .$$

The integrand is positive. As $y$ decreases to zero it grows monotonically to $F_a/x$, so monotone convergence gives

$$\frac2\pi\int_0^\infty\frac{F_T}{x}dx=\epsilon_s-\epsilon_\infty,\qquad
\frac2\pi\int_0^\infty\frac{F_L}{x}dx=\frac1{\epsilon_\infty}-\frac1{\epsilon_s}. \tag{2}$$

At the other end I multiply by $y^2$. The factor $y^2/(x^2+y^2)$ grows monotonically to 1, so $y^2f_a(iy)$ tends to $J_a$, where

$$J_a=\frac2\pi\int_0^\infty x\,F_a(x)\,dx.$$

$J_T$ is finite by the premise of Form B. The two functions are tied by

$$f_L=\frac{\epsilon-\epsilon_\infty}{\epsilon\,\epsilon_\infty}=\frac{f_T}{\epsilon\,\epsilon_\infty},$$

and $\epsilon(iy)\to\epsilon_\infty$, so

$$J_L=\frac{J_T}{\epsilon_\infty^2}. \tag{3}$$

The longitudinal first moment is therefore finite too. Dividing (3) by (2),

$$\langle\omega^2\rangle_T=\frac{J_T}{\epsilon_s-\epsilon_\infty},\qquad
\langle\omega^2\rangle_L=\frac{J_T}{\epsilon_\infty^2}\,\frac{\epsilon_s\epsilon_\infty}{\epsilon_s-\epsilon_\infty},$$

and the quotient is $\epsilon_s/\epsilon_\infty$.

## Route II: motion in time

Here I start again from the delayed response and use neither a contour nor the factorised permittivity.

### Form A from two constraints on the same motion

Let $n$ real internal coordinates $x$ obey

$$\dot x=Ax+bE,\qquad P=c^{\mathsf T}x,\qquad D=\epsilon_\infty E+P. \tag{4}$$

$P$ is the delayed part of the polarisation. I take a minimal set of coordinates, so the eigenvalues of $A$ are the poles of the response in the variable $\lambda=-i\omega$.

At $E=0$ the free motion is $\dot x=Ax$. At $D=0$ the field is $E=-P/\epsilon_\infty$, and the same coordinates obey

$$\dot x=A_Lx,\qquad A_L=A-\frac{bc^{\mathsf T}}{\epsilon_\infty}.$$

The matrix determinant lemma gives

$$\det(\lambda-A_L)=\det(\lambda-A)\left[1+\frac{c^{\mathsf T}(\lambda-A)^{-1}b}{\epsilon_\infty}\right]
=\det(\lambda-A)\,\frac{\epsilon}{\epsilon_\infty}.$$

The second equality follows from solving (4) for a field $e^{\lambda t}$. So the eigenvalues of $A_L$ are the zeros of $\epsilon$.

In a static field $x=-A^{-1}bE$, hence $-c^{\mathsf T}A^{-1}b=\epsilon_s-\epsilon_\infty$. The same lemma for the matrices themselves gives

$$\frac{\det A_L}{\det A}=1-\frac{c^{\mathsf T}A^{-1}b}{\epsilon_\infty}=\frac{\epsilon_s}{\epsilon_\infty}.$$

I assume that free motion decays under either constraint. The eigenvalues of each real matrix are then negative or come in conjugate pairs, so each determinant is $(-1)^n$ times the product of the moduli. The signs cancel, and $|\lambda|=|\omega|$ turns the ratio into Form A.

### Form B from initial slopes and areas

For a general spectrum I replace (4) by response functions $\varphi$ and $\psi$, both real, integrable and zero for $t<0$:

$$D=\epsilon_\infty E+\varphi*E,\qquad E=\frac{D}{\epsilon_\infty}-\psi*D .$$

The star is the convolution in time. In frequency, $\varphi$ transforms to $\epsilon-\epsilon_\infty$ and $\psi$ to $1/\epsilon_\infty-1/\epsilon$. Inserting the second relation into the first, for arbitrary $D(t)$, leaves

$$\varphi=\epsilon_\infty^2\,\psi+\epsilon_\infty\,\varphi*\psi. \tag{5}$$

I again take $F_T>0$ for $\omega>0$ and a finite first moment. Because $\psi$ is integrable, $1/\epsilon$ is bounded on the real axis. So $F_L=F_T/|\epsilon|^2$ also has a finite first moment. Fourier inversion of the odd extension of $\varphi$ gives, for $t>0$,

$$\varphi(t)=\frac2\pi\int_0^\infty F_T(\omega)\sin\omega t\,d\omega,$$

and likewise $\psi$ from $F_L$. The finite first moments allow differentiation under the integral:

$$\varphi(0^+)=\psi(0^+)=0,\qquad \dot\varphi(0^+)=\frac2\pi\int_0^\infty\omega F_T\,d\omega,\qquad \dot\psi(0^+)=\frac2\pi\int_0^\infty\omega F_L\,d\omega .$$

For the areas I insert a factor $e^{-\eta t}$, integrate over $t$, and let $\eta$ fall to zero. The kernel $\omega/(\omega^2+\eta^2)$ rises to $1/\omega$, so

$$a_T=\int_0^\infty\varphi\,dt=\frac2\pi\int_0^\infty\frac{F_T}{\omega}d\omega,\qquad
a_L=\int_0^\infty\psi\,dt=\frac2\pi\int_0^\infty\frac{F_L}{\omega}d\omega .$$

Each mean square frequency is thus an initial slope divided by an area.

Equation (5) relates them. Near $t=0$ both functions are of order $t$, so their convolution is of order $t^3$ and does not affect the slope:

$$\dot\varphi(0^+)=\epsilon_\infty^2\,\dot\psi(0^+).$$

The area of a convolution is the product of the areas:

$$a_T=\epsilon_\infty^2a_L+\epsilon_\infty a_Ta_L .$$

Therefore

$$\frac{\langle\omega^2\rangle_L}{\langle\omega^2\rangle_T}
=\frac{\dot\psi(0^+)}{\dot\varphi(0^+)}\frac{a_T}{a_L}
=\frac{\epsilon_\infty^2+\epsilon_\infty a_T}{\epsilon_\infty^2}
=1+\frac{a_T}{\epsilon_\infty}=\frac{\epsilon_s}{\epsilon_\infty},$$

since $a_T=\epsilon_s-\epsilon_\infty$ is the delayed response to a constant field.

### A case I can do by hand

In dimensionless time I assume $\epsilon_\infty=4$ and $\varphi=e^{-t}-e^{-2t}$. Equation (5) is solved by $\psi=\frac1{16}\,t\,e^{-3t/2}$. The slopes are 1 and 1/16, and the areas are 1/2 and 1/36. So $\langle\omega^2\rangle_T=2$ and $\langle\omega^2\rangle_L=9/4$, with ratio 9/8. The static permittivity is $4+1/2$, and dividing by 4 gives 9/8 again. Form A agrees: the decay rates are 1 and 2 at $E=0$, and 3/2 twice at $D=0$.

## Numbers for the model gate oxide

I take

$$\epsilon(\omega)=\epsilon_\infty+\frac{S\,\omega_0^2}{\omega_0^2-\omega^2-i\gamma\omega}+\frac{\Delta}{1-i\omega\tau}$$

with assumed parameters $\epsilon_\infty=$ 4, $S=$ 12, $\Delta=$ 4, $\omega_0=$ 4 × 10¹³ s⁻¹, $\gamma=$ 8 × 10¹² s⁻¹ and $\tau=$ 2 × 10⁻¹² s. Then $\epsilon_s=\epsilon_\infty+S+\Delta=$ 20.0, and $\epsilon_s/\epsilon_\infty=$ 5.00.

With $\xi=-i\omega/\omega_0$, $g=\gamma/\omega_0$ and $d=1/(\omega_0\tau)$, the zeros solve

$$\xi^3+\left(g+d+\frac{d\Delta}{\epsilon_\infty}\right)\xi^2+\left(1+gd+\frac{S+gd\Delta}{\epsilon_\infty}\right)\xi+d\,\frac{\epsilon_s}{\epsilon_\infty}=0 .$$

I find one real root $\xi_1=-1/(\omega_0\tau_L)$ and divide it out. The remaining quadratic has a complex pair of frequencies of modulus $|z|$.

| Quantity | At $E=0$ | At $D=0$ |
|---|---|---|
| Phonon modulus (s⁻¹) | 4 × 10¹³ | 8.00 × 10¹³ |
| Relaxation time (s) | 2 × 10⁻¹² | 1.60 × 10⁻¹² |

The phonon factor $|z|^2/\omega_0^2$ is 4.002, the relaxation factor $\tau/\tau_L$ is 1.249, and their product is 5.000. The relaxation factor alone is smaller than $\epsilon_s/\epsilon_\infty$. In this model the ratio of Debye times must be multiplied by the phonon factor before it gives the full permittivity ratio.

Form B does not apply to this permittivity: on the imaginary axis the Debye term makes $y^2(\epsilon-\epsilon_\infty)$ grow as $y\Delta/\tau$, so $J_T$ is infinite. I give the dipole inertia and replace its term by

$$\frac{\Delta}{1-i\omega\tau-\omega^2/\nu^2},$$

with an assumed $\nu=$ 10¹³ s⁻¹. The static value is unchanged, and now $J_T=S\omega_0^2+\Delta\nu^2$ is finite. Integrating the two loss spectra numerically gives root-mean-square frequencies of 3.50 × 10¹³ s⁻¹ for $T$ and 7.83 × 10¹³ s⁻¹ for $L$. The squared ratio is 5.000, equal to $\epsilon_s/\epsilon_\infty$ within the tolerance of the integration.

## What each route assumes

**Common ground.** Both routes take a linear, time-independent, isotropic and local response, a positive $\epsilon_\infty$ and a finite $\epsilon_s$. Form A needs a rational $\epsilon$. Form B needs a finite first moment of $F_T$, but no rational form.

**Route I** assumes analyticity, continuity on the real axis, uniform convergence to $\epsilon_\infty$, and positive loss. From these it derives that $\epsilon$ has no zeros in the upper half-plane, so decay at $D=0$ is a result.

**Route II** assumes decay at $D=0$ from the start, through the eigenvalues of $A_L$ or the integrability of $\psi$. Its Form A does not use positive loss: real equations of motion that decay under both constraints suffice. Its Form B uses positive loss for the limits of the integrals.

**The pure Debye term.** Here Form A holds and the first moments diverge, but a common cutoff $W$ in all four integrals still gives a limit. The inverse permittivity is again of Debye form, with time $\tau_L$. For either time $\tau_a$ the truncated quotient is

$$\langle\omega^2\rangle_{a,W}=\frac{W-\tau_a^{-1}\arctan(W\tau_a)}{\tau_a\arctan(W\tau_a)} .$$

As $W\to\infty$ both arctangents tend to $\pi/2$, and the ratio of the $L$ to the $T$ quotient tends to $\tau_T/\tau_L=\epsilon_s/\epsilon_\infty$. The separate mean squares grow without bound, while their ratio converges to the value given by Form A.